# A good high-field oxide fit does not fix use-field life: a numerical check

```python
# RESULT UNDER TEST: two oxide-lifetime laws matched at fields Ea and Eb,
#   linear-field  ln t = a - gamma*E   and   inverse-field  ln t = b + G/E,
# differ at every field E by  D(E) = gamma*(E-Ea)*(E-Eb)/E,  with G = gamma*Ea*Eb.
# They can agree inside the tested range and differ enormously at the use field.
# t: Weibull characteristic life (63.2 % failed), s; E: oxide field, MV/cm;
# gamma: field acceleration, natural-log units per MV/cm; beta: Weibull shape.
# Parameters are round values in the rough regime of SiO2 on 4H-SiC.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(12345)
Ea, Em, Eb, Eu, Elow = 8.5, 9.0, 9.5, 4.0, 7.5
gamma, beta, life_b, samples = 3.5, 3.0, 300.0, 20
thickness_nm, temperature = 50.0, 423.15
area_ratio, fail_fraction, target_years = 100, 1e-6, 20.0
year, day = sc.Julian_year, sc.day
LN10 = np.log(10)


def identity(e):
    return e


def inverse(e):
    return 1.0 / e


def match(g, e1, y1, e2, y2):
    """Law linear in g(E), through two given log lives."""
    slope = (y2 - y1) / (g(e2) - g(e1))
    return lambda e: y1 + slope * (g(e) - g(e1))


yb = np.log(life_b)
ya = yb + gamma * (Eb - Ea)
lin = match(identity, Ea, ya, Eb, yb)
inv = match(inverse, Ea, ya, Eb, yb)
power = match(np.log, Ea, ya, Eb, yb)

# --- Difference between the matched laws ---
def gap(e):
    return gamma * (e - Ea) * (e - Eb) / e


grid = np.linspace(2.0, 12.0, 401)
assert np.allclose(inv(grid) - lin(grid), gap(grid), atol=1e-9)
G = gamma * Ea * Eb
assert np.isclose((inv(3.0) - inv(6.0)) / (1 / 3.0 - 1 / 6.0), G)
inside = np.linspace(Ea, Eb, 20001)
max_inside = gamma * (np.sqrt(Eb) - np.sqrt(Ea)) ** 2
differences = np.abs(inv(inside) - lin(inside))
assert np.isclose(differences.max(), max_inside, rtol=1e-6)
assert abs(inside[differences.argmax()] - np.sqrt(Ea * Eb)) < 1e-3
assert lin(Eu) < power(Eu) < inv(Eu)

# --- Statistical resolution of the test, using mean log lives ---
# With beta known, maximum likelihood is more efficient and needs fewer capacitors.
sigma = np.pi / (beta * np.sqrt(6 * samples))
fields3 = np.array([Ea, Em, Eb])
fields4 = np.array([Elow, Ea, Em, Eb])


def simulated_means(law, fields, number, repeats):
    """Mean log lives, corrected by the known offset to the log of t63."""
    draws = rng.exponential(size=(repeats, len(fields), number))
    return law(fields) + (np.log(draws).mean(axis=2) + np.euler_gamma) / beta


def residual_square(y, x):
    q, _ = np.linalg.qr(np.column_stack([np.ones_like(x), x]))
    return np.sum((y - (y @ q) @ q.T) ** 2, axis=-1)


def wrong_choice(true_law, true_g, wrong_g, fields):
    y = simulated_means(true_law, fields, samples, 20000)
    wrong = residual_square(y, wrong_g(fields)) < residual_square(y, true_g(fields))
    signal = np.sqrt(residual_square(true_law(fields), wrong_g(fields))) / sigma
    return wrong.mean(), norm.cdf(-signal / 2)


y_inv = simulated_means(inv, fields3, samples, 20000)
y_lin = simulated_means(lin, fields3, samples, 20000)
assert np.isclose(y_lin[:, 0].std(), sigma, rtol=0.03)
delta = 2 * abs(gap(Em)) / (np.sqrt(6) * sigma)
z95 = norm.ppf(0.975)


def reject_fraction(y, s):
    return np.mean(np.abs(y @ np.array([1, -2, 1])) > z95 * np.sqrt(6) * s)


detect = norm.cdf(delta - z95) + norm.cdf(-delta - z95)
# Tolerance covers sampling error and the skewness of log-Weibull means.
assert abs(reject_fraction(y_inv, sigma) - detect) < 0.02
need = int(np.ceil(samples * ((z95 + norm.ppf(0.8)) / delta) ** 2))
y_need = simulated_means(inv, fields3, need, 4000)
sigma_need = np.pi / (beta * np.sqrt(6 * need))
assert abs(reject_fraction(y_need, sigma_need) - 0.8) < 0.03
wrong = {}
for label, fields in (("3", fields3), ("4", fields4)):
    for name, args in (("inverse", (inv, inverse, identity)),
                       ("linear", (lin, identity, inverse))):
        observed, predicted = wrong_choice(*args, fields)
        assert abs(observed - predicted) < 0.02
        wrong[label, name] = observed
assert max(wrong["4", "inverse"], wrong["4", "linear"]) < 0.05
y3 = inv(fields3)
r_squared = 1 - residual_square(y3, fields3) / np.sum((y3 - y3.mean()) ** 2)


def extrapolate(y, g):
    x = g(fields3)
    centered = x - x.mean()
    sxx = np.sum(centered ** 2)
    estimate = y.mean(axis=1) + (y @ centered) / sxx * (g(Eu) - x.mean())
    error = sigma * np.sqrt(1 / len(x) + (g(Eu) - x.mean()) ** 2 / sxx)
    return estimate, error


pred_ll, se_lin = extrapolate(y_lin, identity)
pred_li, _ = extrapolate(y_inv, identity)
pred_ii, se_inv = extrapolate(y_inv, inverse)
assert np.isclose(pred_ll.std(), se_lin, rtol=0.03)
assert np.isclose(pred_ii.std(), se_inv, rtol=0.03)
cover_right = np.mean(np.abs(pred_ll - lin(Eu)) < z95 * se_lin)
cover_wrong = np.mean(np.abs(pred_li - inv(Eu)) < z95 * se_lin)
assert abs(cover_right - 0.95) < 0.015 and cover_wrong < 0.001

# --- Product area and early failures ---
def product_factor(fraction):
    return (-np.log1p(-fraction) / area_ratio) ** (1 / beta)


weakest = rng.exponential(size=(20000, area_ratio)).min(axis=1) ** (1 / beta)
assert np.isclose(np.quantile(weakest, 0.1), product_factor(0.1), rtol=0.03)
factor = product_factor(fail_fraction)
prod_lin = np.exp(lin(Eu)) * factor / year
prod_inv = np.exp(inv(Eu)) * factor / year
need_log = np.log(target_years * year / factor)
emax_lin = brentq(lambda e: lin(e) - need_log, 1, Eb)
emax_inv = brentq(lambda e: inv(e) - need_log, 1, Eb)
assert np.isclose(emax_lin, Eb - (need_log - yb) / gamma)
assert np.isclose(emax_inv, 1 / (1 / Eb + (need_log - yb) / G))
assert prod_lin < target_years < prod_inv

# --- A weakly accelerated parallel mechanism ---
gamma_hidden, hidden_ratio = 1.5, 10.0


def hidden(e):
    return ya + np.log(hidden_ratio) + gamma_hidden * (Ea - e)


def combined(e):
    return -np.logaddexp(-beta * lin(e), -beta * hidden(e)) / beta


crossing = Ea - np.log(hidden_ratio) / (gamma - gamma_hidden)
assert np.isclose(lin(crossing), hidden(crossing))
two = rng.exponential(size=(100000, 2)) ** (1 / beta)
two *= np.exp([lin(crossing), hidden(crossing)])
quantile = np.quantile(two.min(axis=1), 1 - np.exp(-1))
assert np.isclose(np.log(quantile), combined(crossing), atol=0.02)
hidden_shift = np.max(np.abs(combined(inside) - lin(inside)))
chord = match(identity, Ea, combined(Ea), Eb, combined(Eb))
hidden_loss = np.exp(chord(Eu) - combined(Eu))
assert hidden_shift < 0.001 and hidden_loss > 100

# --- Field errors and trapped charge ---
mask_field = abs(gap(Em)) / gamma
# The local inverse-law slope differs slightly from gamma.
assert np.isclose(inv(Em - mask_field), lin(Em), atol=0.02 * abs(gap(Em)))
eps = 3.9 * sc.epsilon_0
depth_nm, cells = 2.0, 250
step = thickness_nm * 1e-9 / cells
node = round(depth_nm * 1e-9 / step)
trial_density = 1e16
matrix = (np.diag(-2 * np.ones(cells - 1)) + np.diag(np.ones(cells - 2), 1)
          + np.diag(np.ones(cells - 2), -1))
source = np.zeros(cells - 1)
source[node - 1] = step * sc.e * trial_density / eps
field_change = np.linalg.solve(matrix, source)[0] / step
geometry = 1 - depth_nm / thickness_nm
assert np.isclose(field_change, -sc.e * trial_density * geometry / eps)
mask_density = eps * mask_field * 1e8 / (sc.e * geometry) / 1e4
trap_field = -field_change / 1e8
thick_factor = np.exp(gamma * 0.01 * Em)
activation, temp_error = 0.7, 5.0
kB_eV = sc.k / sc.e
temp_factor = np.exp(activation / kB_eV
                     * (1 / temperature - 1 / (temperature + temp_error)))
offset_volts = 1.0
offset = offset_volts / (thickness_nm * 0.1)
inv_off = match(inverse, Ea - offset, ya, Eb - offset, yb)
lin_off = match(identity, Ea - offset, ya, Eb - offset, yb)
assert np.isclose(lin_off(Eu - offset), lin(Eu))
offset_factor = np.exp(inv_off(Eu - offset) - inv(Eu))

# --- Tunnelling: thermal supply times WKB transmission ---
barrier, mass_ratio = 2.7, 0.42
mass = mass_ratio * sc.m_e


def exponent(height_eV, field):
    return (4 * np.sqrt(2 * mass) * (height_eV * sc.e) ** 1.5
            / (3 * sc.hbar * sc.e * field * 1e8))


def current(field, temp):
    """Current density in A/cm2; energy is measured from the Fermi level."""
    energy = np.linspace(-1.5, barrier + 1, 40001)
    kt = kB_eV * temp
    supply = kt * np.logaddexp(0, -energy / kt)
    transmission = np.exp(-exponent(np.maximum(barrier - energy, 0), field))
    integral = np.trapezoid(supply * transmission, energy) if hasattr(
        np, "trapezoid") else np.trapz(supply * transmission, energy)
    return sc.e * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * integral * sc.e**2 / 1e4


width = barrier / (Eu * 1e8)
action = quad(lambda s: 2 * width * np.sqrt(
    2 * mass * barrier * sc.e * (1 - s)) / sc.hbar, 0, 1)[0]
assert np.isclose(action, exponent(barrier, Eu), rtol=1e-6)
cold = (sc.e**3 * sc.m_e * (Eu * 1e8)**2
        / (16 * np.pi**2 * sc.hbar * mass * barrier * sc.e)
        * np.exp(-exponent(barrier, Eu)) / 1e4)
# The closed form expands the barrier exponent to first order in energy.
assert np.isclose(current(Eu, 10), cold, rtol=0.03)
j_a, j_b, j_u = [current(e, temperature) for e in (Ea, Eb, Eu)]

# --- Results ---
print(f"Test fields: {Ea}, {Em}, {Eb} MV/cm; use field: {Eu} MV/cm")
print(f"gamma = {gamma} per MV/cm; matched G = {G:.1f} MV/cm")
print(f"Weibull shape = {beta}; capacitors per field = {samples}")
print(f"Oxide thickness = {thickness_nm} nm; temperature = {temperature} K")
print(f"t63 at Ea, Eb = {np.exp(ya):.0f}, {life_b:.0f} s")
print(f"t63 at Em: linear {np.exp(lin(Em)):.0f}, inverse {np.exp(inv(Em)):.0f} s")
print(f"D at Em = {gap(Em):.4f} (natural log)")
print(f"Largest |D| inside range = {max_inside:.4f} (natural log)")
print(f"D at use = {gap(Eu):.2f} (natural log) = {gap(Eu)/LN10:.2f} decades")
print(f"Amplification, use/inside = {gap(Eu)/max_inside:.0f}")
print(f"t63 at use, linear = {np.exp(lin(Eu))/year:.3g} years")
print(f"t63 at use, power law = {np.exp(power(Eu))/year:.3g} years")
print(f"t63 at use, inverse = {np.exp(inv(Eu))/year:.3g} years")
print(f"R squared, linear fit to noise-free inverse law = {r_squared:.5f}")
print(f"Standard error of mean log life = {sigma:.4f}")
print(f"Curvature signal delta = {delta:.3f} standard deviations")
print(f"Power of 5 % lack-of-fit test = {100*detect:.1f} %")
print(f"Capacitors per field for 80 % power, using mean log lives = {need}")
print(f"Wrong choice, 3 fields, inverse true = {100*wrong['3','inverse']:.1f} %")
print(f"Wrong choice, 3 fields, linear true = {100*wrong['3','linear']:.1f} %")
print(f"Use log-life standard error: linear {se_lin:.3f}, inverse {se_inv:.3f}")
print(f"95 % interval factor, linear = {np.exp(z95*se_lin):.2f} each way")
print(f"95 % interval factor, inverse = {np.exp(z95*se_inv):.1f} each way")
print(f"Linear-interval coverage, linear true = {100*cover_right:.1f} %")
print(f"Linear-interval coverage, inverse true = {100*cover_wrong:.1f} %")
print(f"Area ratio = {area_ratio}; failed fraction = {fail_fraction*1e6:.0f} ppm")
print(f"Product-life factor relative to t63 = {factor:.5f}")
print(f"Product life at use, linear = {prod_lin:.2f} years")
print(f"Product life at use, inverse = {prod_inv:.3g} years")
print(f"Target product life = {target_years:.0f} years")
print(f"Permitted field: linear {emax_lin:.2f}, inverse {emax_inv:.2f} MV/cm")
print(f"Permitted gate voltage: linear {emax_lin*thickness_nm*.1:.1f}, "
      f"inverse {emax_inv*thickness_nm*.1:.1f} V")
print(f"Added test field = {Elow} MV/cm; life ratio = {np.exp(gap(Elow)):.2f}")
print(f"t63 there: linear {np.exp(lin(Elow))/day:.2f}, "
      f"inverse {np.exp(inv(Elow))/day:.2f} days")
print(f"Power-law/linear life ratio there = {np.exp(power(Elow)-lin(Elow)):.2f}")
print(f"Wrong choice, 4 fields, inverse true = {100*wrong['4','inverse']:.2f} %")
print(f"Wrong choice, 4 fields, linear true = {100*wrong['4','linear']:.2f} %")
print(f"Hidden mechanism: gamma = {gamma_hidden} per MV/cm; "
      f"life ratio at Ea = {hidden_ratio:.0f}")
print(f"Hidden mechanism crossing field = {crossing:.2f} MV/cm")
print(f"Its largest log-life shift inside range = {hidden_shift:.6f}")
print(f"Linear overestimate at use with hidden mechanism = {hidden_loss:.0f} times")
print(f"Middle-field error hiding curvature = {mask_field:.4f} MV/cm")
print(f"Same error as gate voltage = {mask_field*thickness_nm*.1:.3f} V")
print(f"Trap distance from cathode = {depth_nm} nm")
print(f"Trapped density hiding curvature = {mask_density:.2e} per cm2")
print(f"Cathode-field drop for {trial_density/1e4:.0e} traps/cm2 = "
      f"{trap_field:.3f} MV/cm")
print(f"Linear-law life factor for that drop = {np.exp(gamma*trap_field):.2f}")
print(f"Life factor for 1 % thickness error at Em = {thick_factor:.2f}")
print(f"Life factor for {temp_error:.0f} K error, {activation} eV = {temp_factor:.2f}")
print(f"Inverse use-life factor for {offset_volts:.0f} V offset = {offset_factor:.2f}")
print(f"Tunnelling barrier = {barrier} eV; mass = {mass_ratio} electron masses")
print(f"Tunnelling current at Ea, Eb = {j_a:.2e}, {j_b:.2e} A/cm2")
print(f"Tunnelling current at use = {j_u:.2e} A/cm2")
print(f"Current ratio, Eb/use = {np.log10(j_b/j_u):.1f} decades")
print(f"Injected charge to t63 at Ea, Eb = {j_a*np.exp(ya):.0f}, "
      f"{j_b*life_b:.0f} C/cm2")
print("success")
```

It prints:

```
Test fields: 8.5, 9.0, 9.5 MV/cm; use field: 4.0 MV/cm
gamma = 3.5 per MV/cm; matched G = 282.6 MV/cm
Weibull shape = 3.0; capacitors per field = 20
Oxide thickness = 50.0 nm; temperature = 423.15 K
t63 at Ea, Eb = 9935, 300 s
t63 at Em: linear 1726, inverse 1566 s
D at Em = -0.0972 (natural log)
Largest |D| inside range = 0.0973 (natural log)
D at use = 21.66 (natural log) = 9.41 decades
Amplification, use/inside = 223
t63 at use, linear = 2.18e+03 years
t63 at use, power law = 6.3e+06 years
t63 at use, inverse = 5.54e+12 years
R squared, linear fit to noise-free inverse law = 0.99897
Standard error of mean log life = 0.0956
Curvature signal delta = 0.830 standard deviations
Power of 5 % lack-of-fit test = 13.2 %
Capacitors per field for 80 % power, using mean log lives = 228
Wrong choice, 3 fields, inverse true = 34.4 %
Wrong choice, 3 fields, linear true = 32.7 %
Use log-life standard error: linear 0.678, inverse 1.514
95 % interval factor, linear = 3.78 each way
95 % interval factor, inverse = 19.4 each way
Linear-interval coverage, linear true = 95.0 %
Linear-interval coverage, inverse true = 0.0 %
Area ratio = 100; failed fraction = 1 ppm
Product-life factor relative to t63 = 0.00215
Product life at use, linear = 4.69 years
Product life at use, inverse = 1.19e+10 years
Target product life = 20 years
Permitted field: linear 3.59, inverse 5.60 MV/cm
Permitted gate voltage: linear 17.9, inverse 28.0 V
Added test field = 7.5 MV/cm; life ratio = 2.54
t63 there: linear 3.81, inverse 9.68 days
Power-law/linear life ratio there = 1.55
Wrong choice, 4 fields, inverse true = 1.62 %
Wrong choice, 4 fields, linear true = 3.29 %
Hidden mechanism: gamma = 1.5 per MV/cm; life ratio at Ea = 10
Hidden mechanism crossing field = 7.35 MV/cm
Its largest log-life shift inside range = 0.000333
Linear overestimate at use with hidden mechanism = 809 times
Middle-field error hiding curvature = 0.0278 MV/cm
Same error as gate voltage = 0.139 V
Trap distance from cathode = 2.0 nm
Trapped density hiding curvature = 6.24e+10 per cm2
Cathode-field drop for 1e+12 traps/cm2 = 0.445 MV/cm
Linear-law life factor for that drop = 4.75
Life factor for 1 % thickness error at Em = 1.37
Life factor for 5 K error, 0.7 eV = 1.25
Inverse use-life factor for 1 V offset = 3.13
Tunnelling barrier = 2.7 eV; mass = 0.42 electron masses
Tunnelling current at Ea, Eb = 1.30e-02, 1.69e-01 A/cm2
Tunnelling current at use = 1.55e-13 A/cm2
Current ratio, Eb/use = 12.0 decades
Injected charge to t63 at Ea, Eb = 129, 51 C/cm2
success
```
